\section*{Why a metal alkyl without beta hydrogens can still decompose}

\section*{Question}

I am choosing an alkyl precursor of an early transition metal for vapour deposition. It will sit in a heated source at about 330 K and then pass a hot zone at about 500 K. Ethyl compounds worry me because a beta hydrogen can move to the metal and release ethylene. A neopentyl group, CH$_2$CMe$_3$, has no beta hydrogen, so I had expected its complexes to be thermally inert. Yet a colleague says that they can give off neopentane on warming. Where does the extra hydrogen come from? How much lifetime does removing the beta hydrogens buy, and would deuterium on the CH$_2$ group reveal the mechanism?

\section*{Answer}

The absence of beta hydrogens closes one route. Whether the molecule is long-lived depends on the routes that are still open, so I start with those.

\subsection*{Which atoms are still available}

Call the carbon bound to the metal C$_\alpha$, the next one C$_\beta$, and the next C$_\gamma$. An ethyl group has two alpha and three beta hydrogens. A neopentyl group has two alpha hydrogens, none on its quaternary beta carbon, and nine gamma hydrogens. With two neopentyl groups on one metal M, and the other ligands left out, two hydrogen transfers are possible:
\begin{align}
\mathrm{M(CH_2CMe_3)_2} &\rightarrow \mathrm{M{=}CHCMe_3 + CMe_4},\\
\mathrm{M(CH_2CMe_3)_2} &\rightarrow \mathrm{M(CH_2CMe_2CH_2) + CMe_4}.
\end{align}
In the first, alpha-hydrogen abstraction, one alkyl takes a hydrogen from C$_\alpha$ of its neighbour, leaving an alkylidene. In the second, gamma activation, the hydrogen comes from C$_\gamma$, and the metal closes a four-membered ring with three carbons. By either of these routes, your neopentane is one alkyl plus a hydrogen from another.

The third route, homolysis, needs no hydrogen transfer:
\begin{equation}
\mathrm{M{-}CH_2CMe_3 \rightarrow M^\bullet + {}^\bullet CH_2CMe_3}.
\end{equation}

The metal and its ligands together decide which routes matter. Alpha abstraction is favoured at crowded, electron-poor early metals with neighbouring alkyls; neopentyl tantalum complexes that form neopentylidenes are an example. Bis(neopentyl)platinum complexes can instead form platinacyclobutanes by gamma activation. Transfer of a beta methyl group to the metal is a further possibility, which I leave out below. Any such extra route adds to the decay rate.

\subsection*{Does the metal--carbon bond become much stronger?}

A small main-group model addresses this for homolysis. For HMg--R I define the frozen bond energy
\begin{equation}
D_\mathrm{f}=E(\mathrm{HMg}^\bullet)+E(\mathrm{R}^\bullet)-E(\mathrm{HMgR}),
\end{equation}
where both fragments keep the shape they had in the molecule. At the frozen-core MP2/6-31G(d) level, with idealized geometries, $D_\mathrm{f}$ is 2.90 eV for methyl, 2.62 eV for ethyl and 2.75 eV for neopentyl. Going from ethyl to neopentyl changes it by 0.13 eV, about 5\% of the bond energy. The bond remains breakable at a similar cost.

These are not accurate dissociation energies. Zero-point energy, full relaxation and basis-set errors are left out. Flattening the methyl radical alone releases 0.28 eV. I would not interpret the 0.13 eV difference, although a barrier change of that size would matter to a rate.

The reaction $\mathrm{HMgC_2H_5\rightarrow HMgH+C_2H_4}$ costs 1.12 eV in the same model. This is a reaction energy, not a barrier, but it lies well below the cost of homolysis. In this model, closing beta elimination removes a route with a much lower reaction energy than homolysis, without making the bond itself much stronger. The magnesium model says nothing about alpha abstraction at a transition metal.

\subsection*{What happens to the lifetime}

Let $N(t)$ be the number of intact molecules. Assume that every route is unimolecular and irreversible, with rate constant $k_i$. In a short time $dt$ each route removes $k_iN\,dt$ molecules, so the losses add:
\begin{equation}
\frac{dN}{dt}=-kN,\qquad k=\sum_i k_i .
\end{equation}
Dividing by $N$ and integrating from $N(0)=N_0$ gives $\ln(N/N_0)=-kt$, or
\begin{equation}
N(t)=N_0e^{-kt},\qquad t_{1/2}=\frac{\ln 2}{k}.
\end{equation}
The number that eventually leaves by route $i$ is
\begin{equation}
P_i=\int_0^\infty k_iN_0e^{-kt}\,dt=N_0\frac{k_i}{k},
\end{equation}
so its share is $f_i=k_i/k$. The mean lifetime is $\tau=\int_0^\infty e^{-kt}dt=1/k$.

Now write $k=k_\beta+k_\mathrm{r}$, where $k_\mathrm{r}$ collects the remaining routes. If removing the beta hydrogens leaves $k_\mathrm{r}$ unchanged, the lifetime grows by
\begin{equation}
G=\frac{1/k_\mathrm{r}}{1/(k_\beta+k_\mathrm{r})}
=1+\frac{k_\beta}{k_\mathrm{r}} .
\label{gain}
\end{equation}
The new lifetime is $1/k_\mathrm{r}$, which is finite as long as one remaining route is open. If beta elimination was already much slower than the remaining routes, as it may be when the metal has no free site to accept the hydrogen, then $k_\beta\ll k_\mathrm{r}$ and $G$ is close to one. If it was much faster than they are, $G$ is large.

The fixed $k_\mathrm{r}$ is an idealization. A real change from ethyl to neopentyl also changes the crowding. If the remaining rate becomes $k_\mathrm{r}'$, the gain is $(k_\beta+k_\mathrm{r})/k_\mathrm{r}'$, which may be larger or smaller than Eq.~\eqref{gain}.

\subsection*{Numbers for your source}

For each route I use the Eyring form
\begin{equation}
k_i=\frac{k_BT}{h}\,e^{S_i/k_B}e^{-H_i/k_BT},
\label{eyring}
\end{equation}
with activation enthalpy $H_i$ and activation entropy $S_i$, both taken as independent of temperature. The parameters are round model values, not data for one compound:

\begin{center}
\begin{tabular}{lccc}
Route & $H_i$ (eV) & $S_i/k_B$ & $k_i$ at 330 K (s$^{-1}$)\\
beta & 0.85 & $-3$ & $3.57\times10^{-2}$\\
alpha & 1.15 & $-4$ & $3.45\times10^{-7}$\\
gamma & 1.20 & $-5$ & $2.18\times10^{-8}$\\
homolysis & 1.90 & $+8$ & $1.97\times10^{-13}$
\end{tabular}
\end{center}

The beta row belongs to a hypothetical analogue that has beta hydrogens and is otherwise identical. Its half-life is $\ln2/(3.57\times10^{-2}\ \mathrm{s^{-1}})=19.4$ s. Without that row,
\begin{equation}
k_\mathrm{r}=(3.45+0.218)\times10^{-7}\ \mathrm{s^{-1}}
=3.67\times10^{-7}\ \mathrm{s^{-1}},
\end{equation}
and the half-life is 21.9 days. With these values the gain is about $10^5$, mainly because I set the beta barrier 0.30 eV below the alpha barrier; other barriers would give a different gain. Even with this gain, much is lost in a month: 30 days is $2.59\times10^6$ s, so the fraction lost in that time is
\begin{equation}
1-e^{-(3.67\times10^{-7})(2.59\times10^6)}=1-e^{-0.95}\approx0.61 .
\end{equation}
A source that loses 61\% of its charge in a month is not inert. In the 500 K zone the half-life of the same model molecule is 1.3 s.

\subsection*{Why the answer changes with temperature}

Set $b=1/k_BT$. Equation~\eqref{eyring} gives $\ln k_i=-\ln(hb)+S_i/k_B-bH_i$, hence $dk_i/db=-k_i(H_i+1/b)$. Summing over the remaining routes and dividing by $k_\mathrm{r}$ gives the apparent activation energy
\begin{equation}
E_\mathrm{app}=-\frac{d\ln k_\mathrm{r}}{db}
=\sum_i f_iH_i+k_BT ,
\label{eapp}
\end{equation}
where the shares $f_i=k_i/k_\mathrm{r}$ now refer to the remaining routes. At 330 K they are 94.0\% alpha and 6.0\% gamma, with negligible homolysis, so
\begin{equation}
E_\mathrm{app}=0.940(1.15)+0.060(1.20)+0.028=1.18\ \mathrm{eV}.
\end{equation}
At 700 K the shares are 55\% alpha, 9\% gamma and 36\% homolysis, and $E_\mathrm{app}$ rises to 1.48 eV. That value describes a mixture; no single barrier in the table equals it.

The gain changes too. For the beta route alone, $-d\ln k_\beta/db=H_\beta+k_BT$. Subtracting Eq.~\eqref{eapp} and using $db/dT=-1/(k_BT^2)$,
\begin{equation}
\frac{d}{dT}\ln(G-1)=\frac{d}{dT}\ln\frac{k_\beta}{k_\mathrm{r}}
=\frac{H_\beta-\sum_i f_iH_i}{k_BT^2}.
\end{equation}
Here $H_\beta$ is below every other enthalpy, so the numerator is negative and the advantage shrinks on heating. At 700 K the gain is 218. Drawing 200\,000 random waiting times for each route at that temperature, and letting the earliest event win, also gives 218.

Homolysis overtakes alpha abstraction when their exponents are equal:
\begin{equation}
\frac{S_\mathrm{h}}{k_B}-\frac{H_\mathrm{h}}{k_BT_*}
=\frac{S_\alpha}{k_B}-\frac{H_\alpha}{k_BT_*}
\quad\Rightarrow\quad
T_*=\frac{H_\mathrm{h}-H_\alpha}{S_\mathrm{h}-S_\alpha}.
\end{equation}
With the model values, $T_*=0.75\ \mathrm{eV}/(12k_B)=725$ K. Homolysis has the higher enthalpy but also the higher entropy, so it is the faster of the two above $T_*$. If its entropy were not higher, there would be no such crossover at positive temperature.

\subsection*{What deuterium can tell you}

Use M(CD$_2$CMe$_3$)$_n$. The leaving alkyl carries two deuteriums. In alpha abstraction it picks up a third, giving neopentane-$d_3$. In gamma activation it picks up an ordinary hydrogen, giving neopentane-$d_2$. A free neopentyl radical that takes hydrogen from unlabelled surroundings also gives $d_2$, and so does hydrolysis by traces of water, so $d_2$ alone does not prove gamma activation. Likewise, $d_3$ could arise by deuterium transfer between two complexes.

The label also disturbs the ratio it is meant to measure. A C--D stretch has nearly the same force constant as C--H but a larger reduced mass $\mu$, and its frequency scales as $\mu^{-1/2}$. Treat the stretch as a harmonic C--H pair with wavenumber $\tilde\nu=2900$ cm$^{-1}$. The difference in zero-point energy, in wavenumbers, is
\begin{equation}
\Delta Z=\frac{\tilde\nu}{2}\left(1-\sqrt{\frac{\mu_\mathrm{H}}{\mu_\mathrm{D}}}\right)
=385\ \mathrm{cm^{-1}} .
\end{equation}
A numerical Morse oscillator with the same harmonic wavenumber and a 4.6 eV well gives 379 cm$^{-1}$, so anharmonicity matters little here. Suppose that this stretch is completely lost at the transition state and that other modes do not change the ratio. The C--D bond starts lower by $\Delta Z$ and must climb that much further:
\begin{equation}
\frac{k_\mathrm{H}}{k_\mathrm{D}}=e^{hc\,\Delta Z/k_BT}=5.4
\quad\text{at 330 K}.
\end{equation}
Alpha abstraction slows by this factor. Gamma activation still moves an ordinary hydrogen. The label can change its rate too, because the leaving CD$_2$ group changes its bonding; I neglect this secondary effect, so the share below is approximate. The $d_2$ share becomes
\begin{equation}
\frac{k_\gamma}{k_\alpha/5.4+k_\gamma}
=\frac{2.18}{34.5/5.4+2.18}\approx0.25 .
\end{equation}
Gamma activation supplies 6\% of the neopentane from the unlabelled complex, but the labelled one would report 25\%.

Tunnelling enlarges the distortion. To size it, take a symmetric Eckart barrier $V_0/\cosh^2(x/a)$ with $V_0=1.15$ eV. Expanding about the top gives $V\approx V_0-V_0x^2/a^2$, so for a moving mass $m$ the imaginary frequency obeys $\omega^2=2V_0/(ma^2)$. I set it to 1200 cm$^{-1}$ for H and divide by $\sqrt2$ for D. The standard transmission probability is
\begin{equation}
P(E)=\frac{\sinh^2A}{\sinh^2A+\cosh^2B},\quad
A=\frac{2\pi\sqrt{EV_0}}{\hbar\omega},\quad
B=\frac{\pi}{2}\sqrt{\frac{16V_0^2}{\hbar^2\omega^2}-1}.
\end{equation}
Direct integration of the Schr\"odinger equation for H at $E=0.8V_0$ and $E=V_0$ agrees with this formula within 0.2\%. The thermal rate is multiplied by
\begin{equation}
\kappa=\int_0^\infty P(E)\,e^{(V_0-E)/k_BT}\,\frac{dE}{k_BT},
\end{equation}
which equals one for a classical particle, with $P=0$ below the barrier and $P=1$ above it. At 330 K, $\kappa$ is 4.32 for H and 1.91 for D. If gamma activation has the same $\kappa$ for H, alpha abstraction loses a further factor $4.32/1.91=2.3$ on labelling, and the $d_2$ share rises to about 44\%. The one-dimensional barrier makes this an estimate of size, not a prediction.

\subsection*{How far to trust this for a real precursor}

Homoleptic neopentyl complexes of early metals, such as tetraneopentyltitanium, are the real case nearest to this model. I have not fitted the barriers to any of them, so the lifetimes above should not be read as theirs. With the values chosen, homolysis hardly affects the source result.

The predicted 21.9 days is fragile. An error of 0.05 eV common to the remaining barriers changes the rate by a factor of 5.8, which spans half-lives from about 4 to 130 days. A source 10 K hotter decays 3.4 times faster, with a half-life of about 6 days. If the barriers include zero-point energy but not tunnelling, tunnelling shortens the half-life by roughly the factor 4.3 in this model. If they were fitted to rates measured near 330 K, it is already included; a fit at much higher temperatures would miss part of it.

Real sources also break the unimolecular assumption, because walls and decomposition products can react with the precursor. Suppose that a wall lowers every remaining barrier by 0.20 eV at unchanged entropy. Bound molecules then decay faster by $e^{0.20\,\mathrm{eV}/k_BT}$, and a bound fraction of about $9\times10^{-4}$ is enough to match the loss from all the others. Autocatalysis could shorten the life further, while recombination of radicals would reduce the net loss by homolysis; I have sized neither.

For your choice of precursor, treat the missing beta hydrogens as a reason to test the compound, not as a stability rating. Measure the loss at the source temperature, in the source material, over the intended storage time. Then analyse the products, since neopentane by itself does not identify the route. The numerical output below gives the values used here.

\section*{Computed values}
\begin{verbatim}
methyl: alpha, beta, gamma H = [3, 0, 0]
ethyl: alpha, beta, gamma H = [2, 3, 0]
neopentyl: alpha, beta, gamma H = [2, 0, 9]
D in neopentane, alpha route: 3
D in neopentane, gamma route: 2
HMg-methyl frozen homolysis energy: 2.90 eV
HMg-ethyl frozen homolysis energy: 2.62 eV
HMg-neopentyl frozen homolysis energy: 2.75 eV
methyl radical flattening energy: 0.28 eV
HMgC2H5 -> HMgH + C2H4 energy: 1.12 eV
largest radical <S^2>: 0.762
separated-pair energy mismatch: -0.00002 eV
beta: H = 0.85 eV, S = -3 k_B
alpha: H = 1.15 eV, S = -4 k_B
gamma: H = 1.20 eV, S = -5 k_B
homolysis: H = 1.90 eV, S = 8 k_B
source and hot-zone temperature: 330, 500 K
k_beta at source: 3.57e-02 1/s
k_alpha at source: 3.45e-07 1/s
k_gamma at source: 2.18e-08 1/s
k_homolysis at source: 1.97e-13 1/s
source half-life with beta route: 19.4 s
source half-life without beta route: 21.9 days
lifetime gain at source: 9.75e+04
loss in 30 days at source: 61 %
hot-zone half-life without beta route: 1.27 s
330 K shares alpha, gamma, homolysis: 94.0, 6.0, 5.4e-05 %
500 K shares alpha, gamma, homolysis: 89.3, 10.3, 0.4 %
700 K shares alpha, gamma, homolysis: 55.3, 8.9, 36 %
apparent activation energy, 330 K: 1.181 eV
apparent activation energy, 700 K: 1.484 eV
lifetime gain at 700 K: 218
same gain, random waiting times: 218
alpha-homolysis crossover: 725 K
C-H stretch and well depth: 2900 cm^-1, 4.6 eV
zero-point shift, harmonic: 385 cm^-1
zero-point shift, Morse: 379 cm^-1
k_H/k_D of alpha route at source: 5.4
gamma share of neopentane, no label: 6.0 %
d2 share with label: 25.4 %
d2 share, label and tunnelling: 43.5 %
imaginary frequency for H: 1200 cm^-1
tunnelling factor at source, H and D: 4.32, 1.91
rate factor for 0.05 eV barrier error: 5.8
rate factor for source 10 K hotter: 3.4
break-even wall fraction, 0.20 eV: 8.8e-04
\end{verbatim}
